# Transient Depletion Width of a MOS Capacitor After a Fast Gate Step: a program that tests the result

```python
# Deep depletion of a MOS capacitor on p-type silicon after a fast gate step.
# Result under test (atomic units, e = 1, 4 pi eps0 = 1):
#   W = -b + sqrt(b^2 + kappa_s V / (2 pi N)),   b = kappa_s t / kappa_ox
# W: depletion width, V: gate step above flat band, N: acceptor density,
# t: oxide thickness, kappa_s and kappa_ox: relative permittivities.
# Holes are in equilibrium with the bulk; electrons have not yet been generated.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import solve_banded
from scipy.optimize import brentq

BOHR_CM = const.physical_constants['Bohr radius'][0] * 100
BOHR_NM = BOHR_CM * 1e7
HARTREE_EV = const.physical_constants['Hartree energy in eV'][0]
FIELD_MV_CM = const.physical_constants['atomic unit of electric field'][0] / 1e8
K_EV = const.k / const.e
KAPPA_S, KAPPA_OX = 11.7, 3.9
TEMPERATURE = 300.0
kT = K_EV * TEMPERATURE / HARTREE_EV


def oxide_length(t):
    return KAPPA_S * t / KAPPA_OX


def depletion_width(N, t, V):
    b = oxide_length(t)
    return -b + np.sqrt(b**2 + KAPPA_S * V / (2 * np.pi * N))


def solve_poisson(N, t, V, sheet=0.0, points=4000):
    """Newton solution with Boltzmann holes, no assumed depletion edge.
    sheet is an electron density per area at the silicon surface.
    Returns the width of missing hole charge and the surface potential."""
    a = 4 * np.pi * N / KAPPA_S
    debye = np.sqrt(kT / a)
    length = np.sqrt(2 * V / a) + 20 * debye
    h = length / points
    b = oxide_length(t)
    drive = V - 4 * np.pi * t * sheet / KAPPA_OX
    psi = np.zeros(points)             # the potential at x = length is zero
    for _ in range(100):
        holes = np.exp(-psi / kT)
        source = a * (1 - holes)
        slope = a * holes / kT
        right = np.append(psi[1:], 0.0)
        residual = np.empty(points)
        residual[1:] = (psi[:-1] - 2 * psi[1:] + right[1:]
                        - h**2 * source[1:])
        residual[0] = (psi[1] - psi[0] - h**2 * source[0] / 2
                       + h * (drive - psi[0]) / b)
        bands = np.zeros((3, points))
        bands[0, 1:] = 1
        bands[2, :-1] = 1
        bands[1] = -2 - h**2 * slope
        bands[1, 0] = -1 - h**2 * slope[0] / 2 - h / b
        change = solve_banded((1, 1), bands, -residual)
        psi += change
        if np.max(np.abs(change)) < 1e-5 * kT:
            break
    else:
        raise RuntimeError('Poisson iteration did not converge')
    missing = 1 - np.exp(-psi / kT)
    return h * (missing.sum() - missing[0] / 2), psi[0]


def equilibrium(N, t, V, ni):
    """Equilibrium with Boltzmann electrons: hole-depleted width, surface potential."""
    debye = np.sqrt(KAPPA_S * kT / (4 * np.pi * N))
    ratio = (ni / N)**2

    def field(u):                      # -du/dx in units of 1/debye
        return np.sqrt(2 * (u + np.expm1(-u) + ratio * (np.expm1(u) - u)))

    def gate_error(u):
        return u + oxide_length(t) / debye * field(u) - V / kT

    us = brentq(gate_error, 1.0, 2 * np.log(N / ni) + 40)
    start = 1e-3                       # the integrand tends to 1 at u = 0
    area = quad(lambda u: -np.expm1(-u) / field(u), start, us, limit=200)[0]
    return debye * (area + start), us * kT


def tunnel_exponent(mass, barrier_ev, field):
    """WKB exponent of a triangular barrier; field in atomic units."""
    return 4 * np.sqrt(2 * mass) * (barrier_ev / HARTREE_EV)**1.5 / (3 * field)


# Width formula against the nonlinear Poisson solution, in several regimes.
worst_thermal = 0.0
for N_cm, t_nm, volts in [(1e16, 10, 5), (1e15, 50, 10), (1e17, 5, 3),
                          (1e17, 100, 8), (3e15, 2, 4)]:
    args = (N_cm * BOHR_CM**3, t_nm / BOHR_NM)
    step = volts / HARTREE_EV
    numerical = solve_poisson(*args, step)[0]
    worst_thermal = max(worst_thermal,
                        abs(numerical / depletion_width(*args, step - kT) - 1))
    assert 0 < depletion_width(*args, step) / numerical - 1 < 0.02
assert worst_thermal < 2e-4            # finite-difference grid error

# Worked example.
N_CM, T_NM, V_STEP = 1e16, 10.0, 5.0
N, t, V = N_CM * BOHR_CM**3, T_NM / BOHR_NM, V_STEP / HARTREE_EV
b = oxide_length(t)
W = depletion_width(N, t, V)
W_cm = W * BOHR_CM
psi_s = 2 * np.pi * N * W**2 / KAPPA_S
V_ox = 4 * np.pi * N * W * t / KAPPA_OX
F_s = 4 * np.pi * N * W / KAPPA_S
F_ox = V_ox / t
W_num, psi_num = solve_poisson(N, t, V)
W_no_oxide = np.sqrt(KAPPA_S * V / (2 * np.pi * N))
assert abs(W * BOHR_NM / 1000 - 0.77) < 0.01
assert abs(W_num * BOHR_NM / 1000 - 0.77) < 0.01
assert abs(psi_num - psi_s) < kT       # thermal edge shifts it by less than kT
assert W_no_oxide > W_num

# Equilibrium after electrons have formed the inversion layer.
NI_CM = 1e10                           # rough value for silicon at 300 K
ni = NI_CM * BOHR_CM**3
two_phi = 2 * kT * np.log(N / ni)
W_pinned = np.sqrt(KAPPA_S * two_phi / (2 * np.pi * N))
W_eq, psi_eq = equilibrium(N, t, V, ni)
F_ox_eq = (V - psi_eq) / t
assert abs(W_pinned / W_eq - 1) < 0.10  # pinning at 2 phi_F is approximate
assert W_eq < 0.6 * W_num

# Shrinkage caused by a small electron sheet, from two Poisson solutions.
SHEET_CM = 1e10
sheet = SHEET_CM * BOHR_CM**2
shrink = sheet / (N * (1 + W / b))
shrink_num = W_num - solve_poisson(N, t, V, sheet)[0]
assert abs(shrink_num / shrink - 1) < 0.01

# Time window; rough typical material and device values.
MOBILITY, WAFER_CM = 450.0, 0.05       # cm2/Vs, cm
TAU_G, S_G = 1e-5, 10.0                # s, cm/s
C_ox = KAPPA_OX * const.epsilon_0 / 100 / (T_NM * 1e-7)      # F/cm2
resistivity = 1 / (const.e * N_CM * MOBILITY)                # ohm cm
t_relax = resistivity * KAPPA_S * const.epsilon_0 / 100
t_charge = resistivity * WAFER_CM * C_ox
G_bulk, G_surface = NI_CM * W_cm / TAU_G, NI_CM * S_G
t_hold = 0.01 * W_cm * N_CM * (1 + W / b) / (G_bulk + G_surface)
assert t_charge < 1e-3 * t_hold

# Sizes of neglected effects; rough silicon and oxide parameters.
GAP_EV, HOT = 1.12, 400.0
ION_RATE, ION_FIELD = 7e5, 1.2         # 1/cm, MV/cm, for electrons
ionization = quad(lambda s: ION_RATE * W_cm * np.exp(
    -ION_FIELD / (F_s * FIELD_MV_CM * s)), 1e-2, 1)[0]
band_exponent = tunnel_exponent(0.2, GAP_EV, F_s)
oxide_exponent = tunnel_exponent(0.42, 3.1, F_ox_eq)
ni_ratio = (HOT / TEMPERATURE)**1.5 * np.exp(
    GAP_EV / (2 * K_EV) * (1 / TEMPERATURE - 1 / HOT))
NV_CM, ACCEPTOR_EV = 3e19, 0.045
K_ion = NV_CM / 4 * np.exp(-ACCEPTOR_EV / (K_EV * TEMPERATURE))
p_bulk = (-K_ion + np.sqrt(K_ion**2 + 4 * K_ion * N_CM)) / 2
neutral = 1 - p_bulk / N_CM
assert ionization < 0.01 and neutral < 0.05
assert band_exponent > 40 and oxide_exponent > 40

print(f'Acceptor density: {N_CM:.1e} cm^-3')
print(f'Oxide thickness: {T_NM:.1f} nm')
print(f'Gate step above flat band: {V_STEP:.2f} V')
print(f'Relative permittivities, Si and SiO2: {KAPPA_S}, {KAPPA_OX}')
print(f'Temperature: {TEMPERATURE:.0f} K')
print(f'Thermal voltage kT/e: {kT*HARTREE_EV:.5f} V')
print(f'Oxide-equivalent silicon length b: {b*BOHR_NM:.2f} nm')
print(f'Width without oxide drop: {W_no_oxide*BOHR_NM:.1f} nm')
print(f'Transient depletion width W: {W*BOHR_NM:.1f} nm')
print(f'Same width W: {W*BOHR_NM/1000:.4f} micrometre')
print(f'Width from nonlinear Poisson: {W_num*BOHR_NM:.1f} nm')
print(f'Formula with V - kT: {depletion_width(N,t,V-kT)*BOHR_NM:.1f} nm')
print(f'Largest relative error of V - kT formula: {worst_thermal:.1e}')
print(f'Depletion charge number N W: {N_CM*W_cm:.3e} cm^-2')
print(f'Silicon band bending, formula: {psi_s*HARTREE_EV:.3f} V')
print(f'Silicon band bending, Poisson: {psi_num*HARTREE_EV:.3f} V')
print(f'Oxide voltage: {V_ox*HARTREE_EV:.3f} V')
print(f'Surface field in silicon: {F_s*FIELD_MV_CM:.3f} MV/cm')
print(f'Oxide field, transient: {F_ox*FIELD_MV_CM:.3f} MV/cm')
print(f'Intrinsic density (rough): {NI_CM:.1e} cm^-3')
print(f'Twice Fermi potential: {two_phi*HARTREE_EV:.3f} V')
print(f'Equilibrium width, 2 phi_F estimate: {W_pinned*BOHR_NM:.1f} nm')
print(f'Equilibrium width, with electrons: {W_eq*BOHR_NM:.1f} nm')
print(f'Equilibrium band bending, Boltzmann electrons: {psi_eq*HARTREE_EV:.3f} V')
print(f'Oxide field, equilibrium, Boltzmann electrons: {F_ox_eq*FIELD_MV_CM:.2f} MV/cm')
print(f'Electron or trap sheet tested: {SHEET_CM:.1e} cm^-2')
print(f'Shrinkage by that sheet, formula: {shrink*BOHR_NM:.3f} nm')
print(f'Shrinkage by that sheet, Poisson: {shrink_num*BOHR_NM:.3f} nm')
print(f'Hole mobility (rough): {MOBILITY:.0f} cm2/Vs')
print(f'Wafer thickness (rough): {WAFER_CM*10:.2f} mm')
print(f'Resistivity: {resistivity:.2f} ohm cm')
print(f'Dielectric relaxation time: {t_relax*1e12:.2f} ps')
print(f'Substrate charging time, upper estimate: {t_charge*1e9:.1f} ns')
print(f'Generation lifetime (rough): {TAU_G*1e6:.0f} microsecond')
print(f'Surface generation velocity (rough): {S_G:.0f} cm/s')
print(f'Bulk generation rate, full value n_i W / tau_g: {G_bulk:.2e} cm^-2 s^-1')
print(f'Surface generation rate, full value n_i s_g: {G_surface:.2e} cm^-2 s^-1')
print(f'Time for 1 percent loss of width if both rates stayed constant, 300 K: {t_hold:.2f} s')
print(f'Intrinsic density ratio for a fixed gap, 400 K to 300 K: {ni_ratio:.0f}')
print(f'Time for 1 percent loss at constant rates, fixed gap, no diffusion from bulk, 400 K: {t_hold/ni_ratio*1000:.1f} ms')
print(f'Ionization rate prefactor (rough): {ION_RATE:.1e} cm^-1')
print(f'Ionization field parameter (rough): {ION_FIELD:.1f} MV/cm')
print(f'Ionizations per crossing electron: {ionization:.1e}')
print(f'Band-to-band tunnelling exponent, Si, one-band triangular barrier: {band_exponent:.0f}')
print(f'Oxide tunnelling exponent, equilibrium: {oxide_exponent:.0f}')
print(f'Neutral acceptor fraction in bulk: {100*neutral:.2f} percent')
print('all assertions hold')
```

Output:

```
Acceptor density: 1.0e+16 cm^-3
Oxide thickness: 10.0 nm
Gate step above flat band: 5.00 V
Relative permittivities, Si and SiO2: 11.7, 3.9
Temperature: 300 K
Thermal voltage kT/e: 0.02585 V
Oxide-equivalent silicon length b: 30.00 nm
Width without oxide drop: 804.1 nm
Transient depletion width W: 774.7 nm
Same width W: 0.7747 micrometre
Width from nonlinear Poisson: 772.6 nm
Formula with V - kT: 772.6 nm
Largest relative error of V - kT formula: 1.5e-08
Depletion charge number N W: 7.747e+11 cm^-2
Silicon band bending, formula: 4.641 V
Silicon band bending, Poisson: 4.642 V
Oxide voltage: 0.359 V
Surface field in silicon: 0.120 MV/cm
Oxide field, transient: 0.359 MV/cm
Intrinsic density (rough): 1.0e+10 cm^-3
Twice Fermi potential: 0.714 V
Equilibrium width, 2 phi_F estimate: 303.9 nm
Equilibrium width, with electrons: 323.7 nm
Equilibrium band bending, Boltzmann electrons: 0.973 V
Oxide field, equilibrium, Boltzmann electrons: 4.03 MV/cm
Electron or trap sheet tested: 1.0e+10 cm^-2
Shrinkage by that sheet, formula: 0.373 nm
Shrinkage by that sheet, Poisson: 0.374 nm
Hole mobility (rough): 450 cm2/Vs
Wafer thickness (rough): 0.50 mm
Resistivity: 1.39 ohm cm
Dielectric relaxation time: 1.44 ps
Substrate charging time, upper estimate: 23.9 ns
Generation lifetime (rough): 10 microsecond
Surface generation velocity (rough): 10 cm/s
Bulk generation rate, full value n_i W / tau_g: 7.75e+10 cm^-2 s^-1
Surface generation rate, full value n_i s_g: 1.00e+11 cm^-2 s^-1
Time for 1 percent loss of width if both rates stayed constant, 300 K: 1.17 s
Intrinsic density ratio for a fixed gap, 400 K to 300 K: 346
Time for 1 percent loss at constant rates, fixed gap, no diffusion from bulk, 400 K: 3.4 ms
Ionization rate prefactor (rough): 7.0e+05 cm^-1
Ionization field parameter (rough): 1.2 MV/cm
Ionizations per crossing electron: 2.0e-04
Band-to-band tunnelling exponent, Si, one-band triangular barrier: 302
Oxide tunnelling exponent, equilibrium: 60
Neutral acceptor fraction in bulk: 0.75 percent
all assertions hold
```
